GAUSSIAN PASSBAND AND IDEAL CROSSTALK OF AN ECHELLE DEMULTIPLEXER: SOLUTION KEY

Problem. A silicon echelle grating images its input onto a line of output waveguides. The channel spacing is Δ = 20 nm and the central channel lies at the vacuum wavelength λ₀ = 1310 nm. Find the passband and the adjacent-channel crosstalk, their limits and crossovers, and numerical values.

Premises. Along the output line, image and output mode are Gaussian fields exp(−y²/w²), so w is the 1/e radius of the field. Their phases are flat, and their polarisations and vertical profiles agree. Propagation is lossless. Each output is taken singly, with the other outputs absent, so the power fractions found for different outputs are not shares of one total. The image keeps its shape and moves by x = Gδ when the wavelength changes by δ, with constant G > 0. Outputs with pitch D are centred on the channels, so D = GΔ. The 3 dB width means the full width at half of the peak power. Crosstalk X is the fraction of a channel's power, at its centre wavelength, that enters a single output at the neighbouring position.

PART 1. Dimensional analysis [3 marks]

The quantities x, w and D are lengths on the output line; δ, Δ and the passband width B are wavelengths. The two groups may be given independent units, because G carries the conversion. Hence

T = f(x/w),   X = f(D/w),   B = C w/G,

with one function f and one pure number C. The governing ratio is q = D/w. Since G = D/Δ, it also follows that B/Δ = C/q. The wavelength λ₀ enters when B is converted to frequency.

PART 2. The function f and the number C [5 marks]

The transmission is the squared overlap of the normalised fields. Completing the square gives

(y − x)² + y² = 2(y − x/2)² + x²/2.

The overlap integral is therefore w√(π/2) exp(−x²/(2w²)). Each field has the norm integral ∫exp(−2y²/w²) dy = w√(π/2). Dividing and squaring,

T(x) = exp(−x²/w²).

Half power occurs at x = ±w√(ln 2), so

B = 2w√(ln 2)/G,   B/Δ = 2√(ln 2)/q.

At the neighbouring output the displacement is D:

X = exp(−D²/w²) = exp(−q²).

In decibels the isolation is L = −10 log₁₀ X = 10q²/ln 10. Eliminating q gives the trade-off

X = 16^(−(Δ/B)²),   L B² = 40 log₁₀(2) Δ².

At fixed Δ, halving B multiplies L by four.

PART 3. Regimes and leading corrections [8 marks]

(a) Displacement, u = x/w.

Small u: T = 1 − u² + u⁴/2 − …
Large u: d(ln T)/du = −2u, so the skirt steepens on a logarithmic scale.

The second derivative of T is (4u² − 2)exp(−u²). It vanishes at |u| = 1/√2, which marks the crossover from rounded top to skirt.

(b) Pitch, q = D/w.

Small q: X = 1 − q² + q⁴/2 − …, because a single output at the neighbouring position then nearly coincides with the image. B/Δ grows as 1/q, and the channels are unresolved.
Large q: X falls as exp(−q²), while B/Δ falls as 1/q.

The crossover is taken at B = Δ, where neighbouring passbands meet at half power. This gives q* = 2√(ln 2) and X = 1/16. At fixed G and Δ, small w corresponds to large q, and large w to small q. At fixed w and Δ, raising G raises q in proportion.

(c) Detuning from the channel centre, t = δ/Δ, towards the neighbour.

Each taken singly, the wanted output receives exp(−q²t²) and the neighbour exp(−q²(1 − t)²). Their ratio is

ρ = exp(−q²(1 − 2t)).

Small t: ρ = exp(−q²)(1 + 2q²t + …). The ratio has doubled at t = ln 2/(2q²).
Crossover: ρ = 1 at t = 1/2. Beyond it the neighbour receives more power than the wanted output.

The doubling detuning scales as 1/q², whereas the half-width of the passband scales as 1/q.

(d) Unequal radii.

Let the image radius be w exp(s) and the mode radius w exp(−s), with w their geometric mean. The same overlap integral gives

T(x) = (1/cosh 2s) exp(−x²/(w² cosh 2s)).

The width becomes B√(cosh 2s), and the crosstalk relative to the peak becomes exp(−q²/cosh 2s).

Small s: the peak is 1 − 2s², the width B(1 + s²), and the relative crosstalk exp(−q²)(1 + 2q²s²). The fractional rise of the relative crosstalk is q² times the fractional fall of the peak.

Large |s|: the peak is 2exp(−2|s|)(1 − exp(−4|s|)). The width is (B/√2)exp(|s|)(1 + exp(−4|s|)/2), which is set by the larger radius.

The leading forms of the peak, 1 and 2exp(−2|s|), cross at a radius ratio exp(2|s|) = 2, where the peak is 4/5. For q > 1 the relative crosstalk has grown by a factor e when cosh 2s = q²/(q² − 1). For large q this is |s| ≈ 1/(√2 q), so the crosstalk leaves its small-s regime at a mismatch that shrinks with q.

(e) Relative bandwidth, B/λ₀.

The band edges λ₀ ± B/2 give the frequency width

δν = cB/(λ₀² − B²/4) = (cB/λ₀²)(1 + B²/(4λ₀²) + …).

The small regime is B ≪ 2λ₀. The expression diverges at B = 2λ₀, where the lower edge reaches zero wavelength.

PART 4. Numbers [4 marks]

Take an assumed field radius w = 1500 nm and an assumed output pitch D = 5000 nm. The results belong to this model grating.

Dispersion: G = D/Δ = 250 nm of displacement per nm of wavelength.
Pitch ratio: q = 3.33, above the crossover q* = 1.67.
3 dB width: B = 9.99 nm, or δν = 1.75 × 10¹² Hz.
Relative correction B²/(4λ₀²) to the frequency width: 1.5 × 10⁻⁵.
Adjacent-channel crosstalk: X = 1.49 × 10⁻⁵, or −48.3 dB.

Crossover radius. With D and Δ fixed, B reaches Δ at w = D/q* = 3000 nm.

Detuned source. For an assumed offset of 2 nm towards the neighbour, the wanted output loses 0.483 dB. The isolation between the two outputs falls to 38.6 dB. The power ratio ρ already doubles at an offset of 0.624 nm.

Mismatched radii. For an assumed radius ratio of 1.2, with the geometric mean kept at w, the peak loss is 0.0718 dB and the isolation relative to the peak is 47.5 dB. The relative crosstalk has grown by a factor e at a radius ratio of 1.55.

Inverse design. For a required isolation of 30 dB, q = √(L ln 10/10) = 2.63. At the same pitch this gives w = 1900 nm and B = 12.7 nm. A larger B at the same Δ would violate the requirement, since L B² is fixed.

FINAL RESULT

T = exp(−x²/w²),   B = 2w√(ln 2)/G,   X = exp(−D²/w²),

for equal Gaussian radii, flat phases, outputs taken singly and constant dispersion.